# Speckle Contrast of a One-Beamsplitter Pulse Stretcher and Its Best Reflectivity: a program that tests the result

```python
"""
Result under test: a lossless pulse-stretcher loop with one beamsplitter of
energy reflectivity R, reflected light leaving first, and independent speckle
from every pass has summed contrast C with
    C^2/C0^2 = 4R - 7 + 8/(1+R),
smallest at R = sqrt(2)-1.  C0 is the contrast of one pass alone.
Pass energies w_k are fractions of the input pulse energy.
A kernel is the correlation of two passes as a function of their separation.
TIS duration means (integral I)^2 / integral I^2 for pulse intensity I(t).
"""
import numpy as np
from scipy.constants import c as light_speed
from scipy.linalg import toeplitz
from scipy.optimize import minimize_scalar

N_PASS = 200
separation = np.arange(N_PASS)
independent = (separation == 0).astype(float)


def pass_energies(R, loop_transmission=1.0, reflected_first=True):
    """Follow the energy through the two input and two output ports."""
    split = np.array([[R, 1 - R], [1 - R, R]])   # [output port, input port]
    exit_port = 0 if reflected_first else 1
    loop_port = 1 - exit_port
    out = [split[exit_port, 0]]
    stored = split[loop_port, 0]
    for _ in range(N_PASS - 1):
        stored *= loop_transmission
        out.append(stored * split[exit_port, 1])
        stored *= split[loop_port, 1]
    return np.array(out)


def variance_ratio(R, kernel=independent, **loop):
    """C^2/C0^2 by explicit double sum, normalized to the emitted energy."""
    w = pass_energies(R, **loop)
    return w @ toeplitz(kernel) @ w / w.sum()**2


def best_reflectivity(kernel=independent, **loop):
    grid = np.linspace(0.08, 0.90, 42)
    values = [variance_ratio(R, kernel, **loop) for R in grid]
    R0 = grid[int(np.argmin(values))]
    found = minimize_scalar(lambda R: variance_ratio(R, kernel, **loop),
                            bounds=(R0 - 0.03, R0 + 0.03), method="bounded",
                            options={"xatol": 1e-10})
    return found.x, found.fun


def formula(R):
    return 4 * R - 7 + 8 / (1 + R)


# ---- pass energies, contrast formula and optimum
for R in np.linspace(0.0, 0.9, 19):
    assert abs(pass_energies(R).sum() - 1) < 1e-7
    assert abs(variance_ratio(R) - formula(R)) < 1e-7
R_opt = np.sqrt(2) - 1
R_num, ratio_num = best_reflectivity()
assert abs(R_num - R_opt) < 1e-6
assert abs(ratio_num - (8 * np.sqrt(2) - 11)) < 1e-9
h = 0.01
curvature = (variance_ratio(R_opt + h) - 2 * variance_ratio(R_opt)
             + variance_ratio(R_opt - h)) / h**2
assert abs(curvature / (4 * np.sqrt(2)) - 1) < 1e-3
R_swapped, ratio_swapped = best_reflectivity(reflected_first=False)
assert abs(R_swapped - (2 - np.sqrt(2))) < 1e-6
assert abs(ratio_swapped - ratio_num) < 1e-9
inverting = (separation % 2 == 0).astype(float)
R_invert, ratio_invert = best_reflectivity(inverting)
assert abs(R_invert - 1 / 3) < 1e-6 and abs(ratio_invert - 0.5) < 1e-9

# ---- wave simulation: fields from incoherent source points are added
rng = np.random.default_rng(12)
SLICES, POINTS, KEPT = 16, 16, 8
envelope = np.sin(np.pi * (np.arange(SLICES) + 0.5) / SLICES)**2
single_variance = (envelope**2).sum() / envelope.sum()**2


def simulated_variance(weights, grain_shift, delay_slices):
    """Relative variance of exposure; each time slice is one coherence cell."""
    k = np.arange(len(weights))
    phase = np.exp(2j * np.pi * grain_shift
                   * np.outer(k, np.arange(POINTS)) / POINTS)
    doses = []
    for _ in range(10):
        shape = (4000, POINTS, SLICES)
        source = rng.standard_normal(shape) + 1j * rng.standard_normal(shape)
        total = np.zeros((4000, SLICES + delay_slices * (len(k) - 1)), complex)
        for j in k:
            field = np.tensordot(source, phase[j], axes=([1], [0]))
            start = j * delay_slices
            total[:, start:start + SLICES] += (
                np.sqrt(weights[j] * envelope) * field)
        doses.append((abs(total)**2).sum(axis=1))
    dose = np.concatenate(doses)
    return dose.var() / dose.mean()**2


kept = pass_energies(R_opt)[:KEPT]
kept = kept / kept.sum()
sim_single = simulated_variance(np.array([1.0]), 0.0, SLICES)
assert abs(sim_single / single_variance - 1) < 0.04
sim_independent = simulated_variance(kept, 1.0, SLICES) / single_variance
sim_copies = simulated_variance(kept, 0.0, SLICES) / single_variance
sim_half = simulated_variance(kept, 0.5, SLICES) / single_variance
sim_overlap = simulated_variance(kept, 1.0, 4) / single_variance
half_grain = np.sinc(0.5 * separation)**2
slice_overlap = np.zeros(N_PASS)
for m in range(4):
    slice_overlap[m] = ((envelope[:SLICES - 4 * m] * envelope[4 * m:]).sum()
                        / (envelope**2).sum())
pred_half = variance_ratio(R_opt, half_grain)
pred_overlap = variance_ratio(R_opt, slice_overlap)
# sampling error is about one percent, truncation of late passes below that
assert abs(sim_independent / formula(R_opt) - 1) < 0.04
assert abs(sim_copies - 1) < 0.04
assert abs(sim_half / pred_half - 1) < 0.04
assert abs(sim_overlap / pred_overlap - 1) < 0.04

# ---- example: rough parameters in the regime of an ArF excimer source
wavelength_nm, bandwidth_pm = 193.4, 0.3
pulse_fwhm, delay, short_delay = 20.0, 40.0, 20.0      # ns
pulses, loop_T, polarization, R_error = 40, 0.94, 0.9, 0.05
divergence_mrad = 1.0
bandwidth_GHz = (light_speed * bandwidth_pm * 1e-12
                 / (wavelength_nm * 1e-9)**2 / 1e9)
coherence_time = np.sqrt(2 * np.log(2) / np.pi) / bandwidth_GHz
sigma = pulse_fwhm / np.sqrt(8 * np.log(2))
tis = 2 * np.sqrt(np.pi) * sigma
C0 = np.sqrt(coherence_time / tis)

# single-pulse contrast from the spectrum and a double time integral
t = np.linspace(-40, 40, 1601)
nu = np.arange(-3 * bandwidth_GHz, 3 * bandwidth_GHz, 0.005)
spectrum = np.exp(-4 * np.log(2) * (nu / bandwidth_GHz)**2)
gamma = np.cos(2 * np.pi * np.outer(t - t[0], nu)) @ spectrum / spectrum.sum()
pulse = np.exp(-t**2 / (2 * sigma**2))
C0_integral = np.sqrt(pulse @ toeplitz(gamma**2) @ pulse / pulse.sum()**2)
assert abs(C0_integral / C0 - 1) < 1e-3


def gaussian_overlap(loop_delay):
    return np.exp(-(separation * loop_delay)**2 / (4 * sigma**2))


def stretched_tis(loop_delay):
    """TIS duration from the stretched pulse itself, in ns."""
    time = np.arange(-60, 40 * loop_delay, 0.1)
    intensity = sum(w * np.exp(-(time - k * loop_delay)**2 / (2 * sigma**2))
                    for k, w in enumerate(pass_energies(R_opt)[:35]))
    return intensity.sum()**2 * 0.1 / (intensity**2).sum()


ratio_delay = variance_ratio(R_opt, gaussian_overlap(delay))
ratio_short = variance_ratio(R_opt, gaussian_overlap(short_delay))
tis_delay, tis_short = stretched_tis(delay), stretched_tis(short_delay)
assert abs(tis / tis_delay / ratio_delay - 1) < 1e-5
assert abs(tis / tis_short / ratio_short - 1) < 1e-5

# partly polarized light, for the case that its two polarization components
# are independent at all time differences
pol_factor = np.sqrt((1 + polarization**2) / 2)
two = rng.exponential(size=(400000, 2)) @ np.array(
    [(1 + polarization) / 2, (1 - polarization) / 2])
assert abs(two.std() / two.mean() / pol_factor - 1) < 0.02

C_opt = C0 * np.sqrt(formula(R_opt))
R_delay, best_delay = best_reflectivity(gaussian_overlap(delay))
R_short, best_short = best_reflectivity(gaussian_overlap(short_delay))
R_loss, best_loss = best_reflectivity(loop_transmission=loop_T)
R_half, best_half = best_reflectivity(half_grain)
ratio_loss = variance_ratio(R_opt, loop_transmission=loop_T)
throughput = pass_energies(R_opt, loop_transmission=loop_T).sum()


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Optimal reflectivity, numerical", R_num, digits=6)
show("sqrt(2)-1", R_opt, digits=6)
show("C^2/C0^2 at optimum", ratio_num, digits=6)
show("C/C0 at optimum", np.sqrt(ratio_num))
show("Equivalent number of equal patterns", 1 / ratio_num)
show("C/C0 at R = 0.5", np.sqrt(variance_ratio(0.5)))
show("Second derivative of C^2/C0^2 at optimum", curvature, digits=3)
print("First five pass energies:",
      " ".join(f"{w:.4f}" for w in pass_energies(R_opt)[:5]))
show("Optimal R, transmitted light first", R_swapped)
show("Optimal R, pattern only inverted each turn", R_invert)
show("C^2/C0^2, pattern only inverted each turn", ratio_invert)
show("Simulated C^2/C0^2, independent patterns", sim_independent, digits=3)
show("Simulated C^2/C0^2, exact delayed copies", sim_copies, digits=3)
show("Simulated C^2/C0^2, half-grain shift", sim_half, digits=3)
show("Predicted C^2/C0^2, half-grain shift", pred_half, digits=3)
show("Simulated C^2/C0^2, overlapping pulses", sim_overlap, digits=3)
show("Predicted C^2/C0^2, overlapping pulses", pred_overlap, digits=3)
show("Example wavelength", wavelength_nm, "nm", 1)
show("Example bandwidth (FWHM)", bandwidth_pm, "pm", 1)
show("Bandwidth in frequency", bandwidth_GHz, "GHz", 3)
show("Coherence time", coherence_time, "ns", 3)
show("Input pulse FWHM", pulse_fwhm, "ns", 1)
show("Input pulse TIS duration", tis, "ns", 2)
show("Loop delay", delay, "ns", 1)
show("Loop path", light_speed * delay * 1e-9, "m", 2)
show("Delay / coherence time", delay / coherence_time, digits=1)
show("Single-pulse contrast C0, formula", 100 * C0, "%", 3)
show("Single-pulse contrast C0, double integral", 100 * C0_integral, "%", 3)
show("Contrast after ideal loop", 100 * C_opt, "%", 3)
show("Pulses per resist point", pulses, digits=0)
show("Dose contrast without loop, temporal speckle only", 100 * C0 / np.sqrt(pulses), "%", 3)
show("Dose contrast with ideal loop, temporal speckle only", 100 * C_opt / np.sqrt(pulses), "%", 3)
show("Neighbour overlap q, 40 ns loop", gaussian_overlap(delay)[1], digits=5)
show("C/C0 with overlap, 40 ns loop", np.sqrt(ratio_delay))
show("Optimal R with overlap, 40 ns loop", R_delay)
show("Stretched TIS duration, 40 ns loop", tis_delay, "ns", 2)
show("Neighbour overlap q, 20 ns loop", gaussian_overlap(short_delay)[1])
show("C/C0 with overlap, 20 ns loop", np.sqrt(ratio_short))
show("Optimal R with overlap, 20 ns loop", R_short)
show("Stretched TIS duration, 20 ns loop", tis_short, "ns", 2)
show("Loop transmission per turn in loss estimate", loop_T, digits=2)
show("Energy throughput with loss at sqrt(2)-1", throughput)
show("C/C0 with loss at sqrt(2)-1", np.sqrt(ratio_loss))
show("Optimal R with loss", R_loss)
show("C/C0 with loss at its own optimum", np.sqrt(best_loss))
show("C/C0, half-grain shift, at sqrt(2)-1", np.sqrt(pred_half))
show("Optimal R, half-grain shift", R_half)
show("C/C0, half-grain shift, at its own optimum", np.sqrt(best_half))
show("Reflectivity error considered", R_error, digits=2)
show("C/C0 with R too high by this error",
     np.sqrt(variance_ratio(R_opt + R_error)))
show("C/C0 with R too low by this error",
     np.sqrt(variance_ratio(R_opt - R_error)))
show("Degree of polarization considered", polarization, digits=2)
show("Factor on C0 from polarization, independent components", pol_factor)
show("Beam divergence considered", divergence_mrad, "mrad", 1)
show("Beam spread per turn without relay optics",
     light_speed * delay * 1e-9 * divergence_mrad, "mm", 1)
print("tests ok")
```

Output:

```
Optimal reflectivity, numerical: 0.414214
sqrt(2)-1: 0.414214
C^2/C0^2 at optimum: 0.313708
C/C0 at optimum: 0.5601
Equivalent number of equal patterns: 3.1877
C/C0 at R = 0.5: 0.5774
Second derivative of C^2/C0^2 at optimum: 5.657
First five pass energies: 0.4142 0.3431 0.1421 0.0589 0.0244
Optimal R, transmitted light first: 0.5858
Optimal R, pattern only inverted each turn: 0.3333
C^2/C0^2, pattern only inverted each turn: 0.5000
Simulated C^2/C0^2, independent patterns: 0.314
Simulated C^2/C0^2, exact delayed copies: 1.011
Simulated C^2/C0^2, half-grain shift: 0.477
Predicted C^2/C0^2, half-grain shift: 0.480
Simulated C^2/C0^2, overlapping pulses: 0.614
Predicted C^2/C0^2, overlapping pulses: 0.607
Example wavelength: 193.4 nm
Example bandwidth (FWHM): 0.3 pm
Bandwidth in frequency: 2.405 GHz
Coherence time: 0.276 ns
Input pulse FWHM: 20.0 ns
Input pulse TIS duration: 30.11 ns
Loop delay: 40.0 ns
Loop path: 11.99 m
Delay / coherence time: 144.8
Single-pulse contrast C0, formula: 9.579 %
Single-pulse contrast C0, double integral: 9.579 %
Contrast after ideal loop: 5.365 %
Pulses per resist point: 40
Dose contrast without loop, temporal speckle only: 1.515 %
Dose contrast with ideal loop, temporal speckle only: 0.848 %
Neighbour overlap q, 40 ns loop: 0.00391
C/C0 with overlap, 40 ns loop: 0.5615
Optimal R with overlap, 40 ns loop: 0.4147
Stretched TIS duration, 40 ns loop: 95.50 ns
Neighbour overlap q, 20 ns loop: 0.2500
C/C0 with overlap, 20 ns loop: 0.6441
Optimal R with overlap, 20 ns loop: 0.4505
Stretched TIS duration, 20 ns loop: 72.57 ns
Loop transmission per turn in loss estimate: 0.94
Energy throughput with loss at sqrt(2)-1: 0.9424
C/C0 with loss at sqrt(2)-1: 0.5755
Optimal R with loss: 0.3973
C/C0 with loss at its own optimum: 0.5748
C/C0, half-grain shift, at sqrt(2)-1: 0.6928
Optimal R, half-grain shift: 0.4777
C/C0, half-grain shift, at its own optimum: 0.6867
Reflectivity error considered: 0.05
C/C0 with R too high by this error: 0.5662
C/C0 with R too low by this error: 0.5666
Degree of polarization considered: 0.90
Factor on C0 from polarization, independent components: 0.9513
Beam divergence considered: 1.0 mrad
Beam spread per turn without relay optics: 12.0 mm
tests ok
```
